# Ground-State Population of a Biased Proton Double Well

## A proton between two oxygens

When a chemically amplified resist is exposed, an acid is set free in a polymer film, and its proton can be held between two oxygen atoms of neighbouring groups. If the oxygens are far enough apart, the proton has two places to sit, one near each oxygen, with a barrier between them. An electric field, a nearby ion or a chemical difference between the two sites makes one place lower in energy. Tunnelling works against this preference, because it lowers the energy of a proton spread over both wells. How much of the proton is then found in the lower well?

For two isolated levels at zero temperature the answer depends on one ratio, that of the bias $\epsilon$ to the tunnelling splitting $\Delta$. Both quantities must be defined with care, since factors of two and the meaning of "in the well" depend on the definitions.

## Localized states and the two-state Hamiltonian

Let the oxygens be fixed and let the proton, of mass $m$ and charge $e$, move along the line $x$ between them. Without bias the potential is even, and

$$H_0=-\frac{\hbar^2}{2m}\frac{d^2}{dx^2}+V(x),\qquad V(-x)=V(x). \tag{1}$$

Its two lowest eigenfunctions are real: $\varphi_0$ is even with energy $E_0$, and $\varphi_1$ is odd with energy $E_1$. The tunnelling splitting is the full difference $\Delta=E_1-E_0>0$. The signs of the functions are chosen so that $x_{01}=\langle\varphi_0|x|\varphi_1\rangle>0$. The localized states are

$$|R\rangle=\frac{|\varphi_0\rangle+|\varphi_1\rangle}{\sqrt2},\qquad |L\rangle=\frac{|\varphi_0\rangle-|\varphi_1\rangle}{\sqrt2}. \tag{2}$$

They are orthonormal. Since $\varphi_0$ and $\varphi_1$ are eigenstates of $H_0$, the cross terms $\langle\varphi_0|H_0|\varphi_1\rangle$ vanish, and

$$\langle R|H_0|R\rangle=\langle L|H_0|L\rangle=\frac{E_0+E_1}{2}\equiv\bar E,\qquad \langle R|H_0|L\rangle=\frac{E_0-E_1}{2}=-\frac{\Delta}{2}. \tag{3}$$

Now let a field $F$ push the proton to the right, which adds the energy $-eFx$. Because $x$ is odd, $\langle\varphi_0|x|\varphi_0\rangle=\langle\varphi_1|x|\varphi_1\rangle=0$. Therefore

$$\langle R|x|R\rangle=x_{01},\qquad \langle L|x|L\rangle=-x_{01},\qquad \langle R|x|L\rangle=\frac{-x_{01}+x_{01}}{2}=0. \tag{4}$$

Within this pair of levels, $R$ and $L$ are thus the eigenstates of position, which is why they are the natural choice of "right" and "left". The field lowers $R$ by $eFx_{01}$ and raises $L$ by the same amount. The bias, defined as the full energy difference of the localized states, is

$$\epsilon=2eFx_{01}. \tag{5}$$

In the order $(R,L)$, with $\sigma_z=\mathrm{diag}(1,-1)$ and $\sigma_x$ exchanging the two states, (3)–(5) give

$$H=\bar E-\frac{\epsilon}{2}\sigma_z-\frac{\Delta}{2}\sigma_x. \tag{6}$$

Coupling to higher levels has been dropped. This needs $eF|x_{nk}|\ll E_2-E_1$ for the matrix elements $x_{nk}$ that lead out of the pair. The second-order shifts, of order $(eFx_{nk})^2/(E_2-E_1)$, must also be small beside the spacing of the pair itself. These conditions make populations accurate to about $[eFx_{nk}/(E_2-E_1)]^2$, the weight that leaks to higher levels; a population smaller than that is not given reliably by (6). A bias $W(x)$ that is not odd in $x$, such as a chemical difference, also has $\langle R|W|L\rangle=(W_{00}-W_{11})/2\neq0$ and so changes $\Delta$ as well. In the example below, deepening only the right well (a Gaussian dip $e^{-(x-a)^2/w^2}$ with $w=0.015$ nm) until $\epsilon=20$ meV lowers $\Delta$ from 5.4 to 4.8 meV.

## The ground state

Write $H=\bar E-M$ with $M=(\epsilon\sigma_z+\Delta\sigma_x)/2$. Since $\sigma_z^2=\sigma_x^2=1$ and $\sigma_z\sigma_x+\sigma_x\sigma_z=0$, the mixed terms cancel in the square:

$$M^2=\frac{\epsilon^2+\Delta^2}{4}=\frac{E^2}{4},\qquad E\equiv\sqrt{\epsilon^2+\Delta^2}. \tag{7}$$

The matrix $M$ has zero trace, so its eigenvalues are $+E/2$ and $-E/2$. The levels of $H$ are $\bar E\mp E/2$, and the ground state $|g\rangle$ belongs to the eigenvalue $+E/2$ of $M$. Its projector is

$$|g\rangle\langle g|=\frac12+\frac{M}{E}. \tag{8}$$

To see this, multiply by $M$ and use (7): $M/2+M^2/E=M/2+E/4=(E/2)(1/2+M/E)$. The matrix in (8) therefore contains only the eigenvector with eigenvalue $E/2$, and its trace is 1, as a projector on one state requires.

The population of the right well is the $RR$ element of (8). The term in $\sigma_x$ has no diagonal element, and $\sigma_z$ contributes $+1$:

$$\boxed{\,p=|\langle R|g\rangle|^2=\frac12\left(1+\frac{\epsilon}{\sqrt{\epsilon^2+\Delta^2}}\right)\,} \tag{9}$$

For $\epsilon\ge0$ the right well is the lower one. If the tilt is reversed, $L$ is lower, and its population is (9) with $|\epsilon|$ in place of $\epsilon$.

The same result follows from the energy alone. With $\bar E$ and $\Delta$ held fixed, $\partial H/\partial\epsilon=-\sigma_z/2$, and for a normalized eigenstate the derivative of the energy is the mean of $\partial H/\partial\epsilon$. The ground energy is $E_g=\bar E-E/2$, so

$$\langle\sigma_z\rangle=-2\frac{\partial E_g}{\partial\epsilon}=\frac{\epsilon}{E},\qquad \langle x\rangle=x_{01}\langle\sigma_z\rangle=\frac{x_{01}\,\epsilon}{E}. \tag{10}$$

Since $p=(1+\langle\sigma_z\rangle)/2$, this is (9) again. It also shows that, within the pair of levels, the dipole $e\langle x\rangle$ carries the same information as the population. Higher levels add a polarizability of their own: in the example below the dipole would give $1-p=0.016$ instead of 0.020 at 3 MV/cm.

## Weak and strong bias

For $\epsilon\ll\Delta$, $\epsilon/E=(\epsilon/\Delta)(1+\epsilon^2/\Delta^2)^{-1/2}\approx\epsilon/\Delta$. For $\epsilon\gg\Delta$, $\epsilon/E=(1+\Delta^2/\epsilon^2)^{-1/2}\approx1-\Delta^2/(2\epsilon^2)$. Hence

$$p\approx\frac12+\frac{\epsilon}{2\Delta}\quad(\epsilon\ll\Delta),\qquad 1-p\approx\frac{\Delta^2}{4\epsilon^2}\quad(\epsilon\gg\Delta). \tag{11}$$

At weak bias the proton is shared, and the field polarizes it in proportion. At strong bias it sits in the lower well with a small admixture of the other. The admixed amplitude is the coupling $\Delta/2$ divided by the energy difference $\epsilon$, and its square is the second result in (11). Within the pair of levels, the approach to full localization is therefore a power law in $\epsilon$, not an exponential one. At still stronger fields higher levels mix in; in the example below $1-p$ reaches a minimum of about $3.5\times10^{-3}$ near 10 MV/cm and then rises again. This rise means only that the ground state is distorted away from the fixed state $R$: the probability of $x<0$ keeps falling, from $4.3\times10^{-3}$ at 10 MV/cm to $1.2\times10^{-3}$ at 30 MV/cm. Such fields exceed the breakdown of typical polymers but occur next to an ion. In deeper wells the leakage takes over much earlier: at an O–O distance of 0.30 nm, with the scaling $V_0\propto a^2$ used below, $1-p$ at 1 MV/cm is $1.4\times10^{-5}$, against $1.8\times10^{-6}$ from (11).

To find the bias that gives a wanted population, set $s=2p-1=\epsilon/E$. Then $s^2(\epsilon^2+\Delta^2)=\epsilon^2$, and

$$\frac{\epsilon}{\Delta}=\frac{s}{\sqrt{1-s^2}}. \tag{12}$$

## State population and position

The population (9) refers to the state $R$, which has a small tail on the left. The probability of finding the proton at $x>0$ is a different quantity. Let $\theta(x)$ be 1 for $x>0$ and 0 otherwise. The densities $\varphi_0^2$ and $\varphi_1^2$ are even, so each has half its weight on the right. With $\kappa=2\langle\varphi_0|\theta|\varphi_1\rangle$, the definitions (2) give $\langle R|\theta|R\rangle=(1+\kappa)/2$, $\langle L|\theta|L\rangle=(1-\kappa)/2$ and $\langle R|\theta|L\rangle=0$. Weighting these with $p$ and $1-p$,

$$P(x>0)=\frac12\left(1+\kappa\frac{\epsilon}{E}\right). \tag{13}$$

The two probabilities agree when $\kappa$ is close to 1, that is, when little of $R$ reaches across the barrier.

## Temperature

The upper state of the pair has the projector $1/2-M/E$, so its population of $R$ is $(1-\epsilon/E)/2$. In thermal equilibrium the weights of the two states differ by

$$\frac{e^{E/2kT}-e^{-E/2kT}}{e^{E/2kT}+e^{-E/2kT}}=\tanh\frac{E}{2kT},$$

and therefore

$$p_T=\frac12\left(1+\frac{\epsilon}{E}\tanh\frac{E}{2kT}\right). \tag{14}$$

This returns to (9) for $kT\ll E$. For $kT\gg E$ the hyperbolic tangent is nearly its argument, and $p_T\approx1/2+\epsilon/(4kT)$. The splitting has then dropped out: heat, not tunnelling, keeps the proton shared. Equation (14) also needs $kT\ll E_2-E_0$, so that higher levels stay nearly empty.

## A proton between two phenol groups

Take an excess proton between two phenol oxygens held 0.27 nm apart, as a rough model for the resist polymer poly(4-hydroxystyrene). With an O–H distance of 0.10 nm on either side, the minima are $2a=0.07$ nm apart. The potential is

$$V(x)=V_0\left(\frac{x^2}{a^2}-1\right)^2,\qquad V_0=0.30\ \text{eV}. \tag{15}$$

The Schrödinger equation was solved numerically in a basis of sinc functions on 160 points between $-0.1$ and $0.1$ nm. It gives $\Delta=5.39$ meV, $x_{01}=0.0310$ nm and $\kappa=0.992$. The third level lies 186 meV above the lowest, so along this one coordinate the pair is well separated. The values of $V_0$ and $a$ are chosen for illustration, and $\Delta$ depends strongly on them: $V_0=0.25$ and 0.35 eV give 7.4 and 4.0 meV, and $a=0.032$ nm gives 8.8 meV. A rough MP2/cc-pVDZ scan of H$_5$O$_2^+$ with rigid water units at the same O–O distance gives $a\approx0.028$ nm, $V_0\approx0.15$ eV and $\Delta$ near 30 meV. These values are not converged in the basis: MP2/cc-pVTZ at the same proton positions raises the barrier to about 0.18 eV. They also depend on the method and on the assumed geometry. The scan is also one-dimensional: the transverse motion of the proton, whose zero-point energy is higher at the centre than in the wells, adds about 0.02 eV to the barrier and lowers $\Delta$ by about 4 meV. The digits below therefore describe the model (15), not a real phenol pair.

Let the field acting on the proton be 1 MV/cm, or 0.1 V/nm. From (5), (7) and (9),

$$\epsilon=2(0.1\ \text{eV/nm})(0.03095\ \text{nm})=6.19\ \text{meV},$$

$$E=\sqrt{6.19^2+5.39^2}\ \text{meV}=8.21\ \text{meV},\qquad p=\frac{1+0.754}{2}=0.877.$$

The same grid also gives the ground state with the full term $-eFx$ included, without restriction to two levels:

| $F$ (MV/cm) | $\epsilon$ (meV) | $p$ from (9) | $p$ on grid |
|---|---|---|---|
| 0.3 | 1.86 | 0.663 | 0.663 |
| 1.0 | 6.19 | 0.877 | 0.877 |
| 3.0 | 18.57 | 0.980 | 0.980 |

At 1 MV/cm only about $10^{-5}$ of the ground state lies outside the pair. The probability of $x>0$ from (13) is 0.874, slightly below $p$. For $p=0.95$, (12) with $s=0.90$ asks for $\epsilon=11.1$ meV, or a field of 1.8 MV/cm.

The bias is not the energy difference of the potential minima. That difference is 7.00 meV here, close to $2eFa$, and would give $p=0.896$. The correct bias is smaller because the mean position of $R$, $x_{01}=0.031$ nm, lies closer to the centre than the minimum at 0.035 nm.

## What the surroundings do

**Heat.** For the same field, $E=kT$ near 95 K. Equation (14) gives $p_T=0.667$ at 100 K, 0.560 at 295 K and 0.547 at 383 K, a rough temperature for the bake after exposure. The ground-state value 0.877 thus belongs to a cold sample, and holds to three digits at 10 K.

**Ions.** A unit charge 1.0 nm away along the axis, screened by a permittivity of 4, produces

$$F=\frac{1.44\ \text{V nm}}{4\,(1.0\ \text{nm})^2}=0.36\ \text{V/nm}=3.6\ \text{MV/cm}.$$

Treated as uniform over the bond, this field alone gives $\epsilon=22.3$ meV and $p=0.986$. At 295 K, where $kT=25.4$ meV, (14) reduces this to about 0.71. A single ion can thus outweigh the field of the example. The distance of 1.0 nm is only an illustration: the attraction of an anion there is 0.36 eV, about $14\,kT$ at 295 K, so the acid's own anion tends to lie closer. With the same screening, which is crude at such distances, an anion at 0.6 or 0.4 nm gives a population of $R$ of about 0.92 or 0.98 even at 295 K in the full solution with the Coulomb potential. At 0.4 nm higher levels mix in: (14) gives 0.996 there, and the probability of $x>0$ is 0.995. Its direction matters: if it opposes the applied 1 MV/cm, the net bias is about $-16$ meV and the population of $R$ falls to about 0.03, or 0.35 at 295 K. The estimate also uses the field in the bulk medium; at the centre of the empty cavity used below, the field is larger by $3\varepsilon/(2\varepsilon+1)=4/3$, that is 4.8 MV/cm.

**Slow polarization.** The polymer can also polarize around the proton and hold it in place. Let a classical coordinate $u$ describe the slow part of this polarization, scaled so that $u=\pm1$ is the relaxed value for a proton in $R$ or $L$. For linear response its energy is

$$\frac{\lambda}{4}u^2-\frac{\lambda}{2}u\,\sigma_z, \tag{16}$$

which is indeed lowest at $u=\pm1$ for $\sigma_z=\pm1$. Moving the proton from $R$ to $L$ at fixed $u=1$ costs $\lambda$, the reorganization energy. Comparison with (6) shows that the bias becomes $\epsilon+\lambda u$. If $u$ is slow compared with $\hbar/E$, the proton follows it in its ground state, with energy

$$S(u)=\frac{\lambda u^2}{4}-\frac12\sqrt{(\epsilon+\lambda u)^2+\Delta^2}. \tag{17}$$

Setting $dS/du=0$ and dividing by $\lambda/2$ gives

$$u=\frac{\epsilon+\lambda u}{\sqrt{(\epsilon+\lambda u)^2+\Delta^2}}. \tag{18}$$

The right side is $\langle\sigma_z\rangle$ for the total bias, so (9) survives with $\epsilon$ replaced by $\epsilon+\lambda u$. At $\epsilon=0$ the curvature is $S''(0)=(\lambda/2)(1-\lambda/\Delta)$. For $\lambda>\Delta$ it is negative, the shared state is unstable, and the proton traps itself on one side even without an applied bias.

The size of $\lambda$ can be estimated by placing the proton's dipole $\mu$ at the centre of a spherical cavity of radius $b$ in a medium of permittivity $\varepsilon$. Let $k_e=1/(4\pi\varepsilon_0)$. The potential is $(k_e\mu/r^2-Gr)\cos\vartheta$ inside and $(B/r^2)\cos\vartheta$ outside, where $G$ is the field of the medium at the dipole. Continuity of the potential at $r=b$ gives $B=k_e\mu-Gb^3$. Continuity of the normal displacement gives $2\varepsilon B=2k_e\mu+Gb^3$. Eliminating $B$,

$$G=\frac{2k_e\mu}{b^3}f(\varepsilon),\qquad f(\varepsilon)=\frac{\varepsilon-1}{2\varepsilon+1}. \tag{19}$$

The relaxed energy is $-\mu G/2=-k_e\mu^2f/b^3$; the factor $1/2$ is the cost of polarizing the medium. The slow part has $f(\varepsilon_s)-f(\varepsilon_f)$, with static and fast permittivities. In (16) the relaxed energy is $-\lambda/4$, and the dipole about the midpoint is $\mu=\pm ex_{01}$. Hence

$$\lambda=\frac{k_e(2ex_{01})^2}{b^3}\left[f(\varepsilon_s)-f(\varepsilon_f)\right]. \tag{20}$$

With the rough values $b=0.30$ nm, $\varepsilon_s=4$ and $\varepsilon_f=2.5$, the bracket is $0.333-0.250=0.083$ and $\lambda=17.0$ meV, about $3.2\,\Delta$. With these values the model predicts self-trapping, but weakly: the trap is 2.0 meV deep at $\epsilon=0$, which is $kT$ at 23 K. Since $\lambda\propto b^{-3}$, it vanishes for $b>0.44$ nm, a size comparable to that of two phenol groups. At 1 MV/cm (18) has three solutions, $u=-0.824$, $-0.603$ and $0.973$. The first is a very shallow minimum of $S$, only 0.04 meV below the second, which is a maximum. The one lowest in energy is $u=0.973$, so the total bias is $6.19+17.03\times0.973=22.8$ meV and $p=0.987$ instead of 0.877. This is again a low-temperature value, since $u$ has been placed at its minimum without thermal motion. A Boltzmann average over $u$ and both levels gives 0.669 at 100 K and 0.560 at 295 K, almost the values found without polarization. The estimate also treats all of $\varepsilon_s-\varepsilon_f$ as slow and classical. If $u$ is instead one quantum vibration with the same $\lambda$, the proton is not strictly trapped: the zero-bias splitting is only reduced, to about 1.0 meV for a quantum of 5 meV and 3.5 meV for 20 meV, and $p$ at 1 MV/cm is 0.975 and 0.93.

**Oxygen motion.** If the oxygens move 0.01 nm closer with the curvature at the minima kept, so that $V_0\propto a^2$, $\Delta$ rises to 18.0 meV. If they move 0.01 nm apart, it falls to 1.19 meV. With $\epsilon$ held at 6.19 meV, (9) then gives $p=0.66$ and $0.99$. A small change of distance matters as much as a large change of field. The scaling $V_0\propto a^2$ is an assumption, and the barrier of a real hydrogen bond may change with distance at a different rate. The oxygens also vibrate. For an assumed O–O quantum of 25 meV and a reduced mass between 47 and 8 u, with a harmonic O–O potential centred at 0.27 nm, the zero-point spread is about 0.004–0.011 nm, the proton's zero-point energy shortens the mean distance by about 0.001–0.011 nm, the splitting of the model rises to about 6.5–14 meV, and a vibrational level appears about 20–24 meV above the ground state, so that the pair is no longer isolated at room temperature. At 1 MV/cm the probability of $x>0$ at 295 K nevertheless stays at 0.55–0.56, since $\Delta$ has nearly dropped out of (14), while the ground-state value falls from 0.874 to about 0.84–0.65.

**The real resist.** The field of 1 MV/cm is below the breakdown field of typical polymers, roughly a few MV/cm. The distance of 0.27 nm is typical of an ordinary hydrogen bond, but long for an excess proton, which tends to draw the oxygens to roughly 0.24–0.25 nm. There the barrier may be small or absent, and two localized states are no longer a good description. The charge $e$ in (5), (10) and (20) is also a simplification, because the electrons shift as the proton moves. In H$_5$O$_2^+$ at 0.27 nm the dipole changes roughly twice as fast as $ex$, which would about double $\epsilon$ for a given field and multiply $\lambda$ by about four. In the model (15) the trap would then be 14 meV deep, $kT$ at about 170 K, and would last up to $b\approx0.70$ nm. For the MP2 well at 0.27 nm, with $x_{01}\approx0.022$ nm and $\Delta\approx30$ meV, $\lambda/\Delta$ is about 0.3, or about 1 with the factor of four, so these estimates do not settle whether self-trapping occurs. They also leave out the fast part of the polarization, which follows the proton and adds $-k_e\mu(x)^2f(\varepsilon_f)/b^3$ to the potential. In (15) it must be counted as part of $V$; added to the gas-phase MP2 well with $b=0.30$ nm, it lowers $\Delta$ by about 3 meV for the dipole $ex$, and by about 9 meV for the doubled dipole, where $\lambda/\Delta$ rises from about 1 to about 1.7. A real film is also warm, contains the anions of the acid, and polarizes around the proton. In the estimates above these effects move the population of $R$ from 0.877 to values between about 0.55 and nearly 1 when they favour the same side as the field, and an ion that opposes the field can bring it down to a few percent. Equation (9) thus gives the response of a cold proton to the total bias at its site, with $\Delta$ taken in the same surroundings, as long as the pair of levels is isolated and the surroundings act as a static or slow classical bias; it tells on which side the proton is only when $\kappa$ is close to 1. For the MP2 well at 0.27 nm, $\kappa$ is about 0.94, and $p$ at 1 MV/cm with the charge $e$ is only about 0.57. In any case the applied field alone does not fix the proton's position in a working resist.

The main numerical values for the model (15) were computed with a short program; the MP2 values come from separate, rough calculations.
